# Unfolded spectral weight of an interface supercell and its sum rule: a numerical check

```python
# RESULT UNDER TEST
# A state of an in-plane supercell (wavevector K, coefficients C_G(z)) has the
# unfolded weight W(k) = sum over primitive reciprocal vectors g of
# integral |C_{k+g-K}(z)|^2 dz.  Summed over the N = |det M| inequivalent k
# that fold onto K it gives 1; inside a z window it gives the window's share.
# Symbols: M = integer supercell matrix, A_i = sum_j M_ij a_j;
# m = integer coordinates of G in the supercell reciprocal basis;
# kappa = coordinates of K in that basis; p = integer coordinates of a
# primitive translation.  Energies in eV, lengths in nm.
# Model: free-mass electrons in a hard-wall film, Si side 0 < z < d_si,
# Al side d_si < z < d_si + d_al, with round model potentials.
import numpy as np
from types import SimpleNamespace
from scipy.linalg import eigh
from scipy import constants as sc

KIN = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18       # eV nm^2
A_SI, A_AL = 0.384, 0.286                         # rough surface periods
H_SI, H_AL = 0.314, 0.234                         # rough layer spacings
KAPPA = np.array([0.041, 0.013])
STAR = np.array([(1, 0), (0, 1), (-1, 1), (-1, 0), (0, -1), (1, -1)])
M_SI, M_AL = 3 * np.eye(2, dtype=int), 4 * np.eye(2, dtype=int)
BASE = dict(length=3 * A_SI, d_si=3 * H_SI, d_al=3 * H_AL, step=1.0,
            v_si=0.5, v_al=0.4, cut=36.0, nz=12, shift=(0.0, 0.0),
            relax=0.0, layer=0.0)


def in_lattice(diff, M):
    """True where the integer vector is M times an integer vector."""
    y = np.asarray(diff) @ np.linalg.inv(M).T
    return np.all(np.abs(y - np.round(y)) < 1e-9, axis=-1)


def classes(M):
    """Brute-force list of inequivalent integer vectors, shortest first."""
    n = int(round(abs(np.linalg.det(M))))
    cand = [(h, k) for h in range(-n, n + 1) for k in range(-n, n + 1)]
    cand.sort(key=lambda v: v[0]**2 + v[1]**2 + v[0] * v[1])
    found = [cand[0]]
    for v in cand[1:]:
        if not np.any(in_lattice(np.array(v) - np.array(found), M)):
            found.append(v)
    return np.array(found)


def unfold(m, C, M, reps, window=None):
    """Coefficient formula; C has axes (plane wave, z function)."""
    out = []
    for rep in reps:
        c = C[in_lattice(m - rep, M)]
        if window is None:
            out.append(np.sum(np.abs(c)**2))
        else:
            out.append(np.einsum('gi,ij,gj->', c.conj(), window, c).real)
    return np.array(out)


def translation_weights(m, kappa, C, M, reps, total, z1, z2):
    """Definition: overlaps of psi with its translated copies in real space."""
    ax = np.arange(16) / 16
    x = np.array([(u, v) for u in ax for v in ax])
    z = np.linspace(z1, z2, 801)
    w = np.ones(801)
    w[1:-1:2], w[2:-1:2] = 4, 2
    w *= (z[1] - z[0]) / 3
    n = np.arange(1, C.shape[1] + 1)
    cz = C @ (np.sqrt(2 / total) * np.sin(np.pi * np.outer(n, z) / total))
    psi = np.exp(2j * np.pi * x @ (m + kappa).T) @ cz
    result = np.zeros(len(reps), complex)
    shifts = classes(M.T)
    for p in shifts:
        moved = x + np.linalg.inv(M.T) @ p
        copy = np.exp(2j * np.pi * moved @ (m + kappa).T) @ cz
        overlap = np.mean(psi.conj() * copy, axis=0) @ w
        phase = (reps + kappa) @ np.linalg.inv(M).T @ p
        result += np.exp(-2j * np.pi * phase) * overlap / len(shifts)
    assert np.max(np.abs(result.imag)) < 1e-6
    return result.real


def z_matrix(nz, total, z1, z2, func=np.ones_like):
    t, w = np.polynomial.legendre.leggauss(80)
    z = 0.5 * (z2 - z1) * t + 0.5 * (z1 + z2)
    s = np.sqrt(2 / total) * np.sin(
        np.pi * np.outer(np.arange(1, nz + 1), z) / total)
    return (s * (0.5 * (z2 - z1) * w * func(z))) @ s.T


def diagonalize(recip, kappa, cut, z_ham, terms):
    """terms: (multiple of the shortest star, amplitude, z matrix, shift)."""
    r = range(-10, 11)
    m = np.array([(h, k) for h in r for k in r])
    energy = KIN * np.sum(((m + kappa) @ recip)**2, axis=1)
    m, energy = m[energy < cut], energy[energy < cut]
    nz = len(z_ham)
    H = np.kron(np.diag(energy), np.eye(nz)) + np.kron(np.eye(len(m)), z_ham)
    diff = m[:, None] - m[None]
    for mult, amp, zmat, shift in terms:
        if amp == 0:
            continue
        S = np.zeros(diff.shape[:2], complex if np.any(shift) else float)
        for s in STAR:
            hit = np.all(diff == mult * s, axis=2)
            ph = np.exp(-2j * np.pi * mult * np.dot(s, shift))
            S = S + hit * (ph if np.any(shift) else 1.0)
        H = H + amp * np.kron(S, zmat)
    top = min(len(H), 200) - 1
    E, C = eigh(H, subset_by_index=[0, top])
    return m, E, C.reshape(len(m), nz, -1)


def contact(**changes):
    p = SimpleNamespace(**{**BASE, **changes})
    p.total = p.d_si + p.d_al
    cell = p.length * np.array([[1, 0], [-0.5, np.sqrt(0.75)]])
    p.recip = 2 * np.pi * np.linalg.inv(cell).T
    p.win_si = z_matrix(p.nz, p.total, 0, p.d_si)
    p.win_al = z_matrix(p.nz, p.total, p.d_si, p.total)
    n = np.arange(1, p.nz + 1)
    p.z_ham = np.diag(KIN * (np.pi * n / p.total)**2) + p.step * p.win_si
    if p.layer:
        p.z_ham = p.z_ham + p.layer * z_matrix(
            p.nz, p.total, p.d_si, p.total,
            lambda z: np.cos(2 * np.pi * (z - p.d_si) / H_AL))
    near = z_matrix(p.nz, p.total, p.d_si - 0.1, p.d_si + 0.1)
    terms = [(3, p.v_si, p.win_si, (0, 0)), (4, p.v_al, p.win_al, p.shift),
             (1, p.relax, near, (0, 0))]
    p.m, p.E, p.C = diagonalize(p.recip, KAPPA, p.cut, p.z_ham, terms)
    # lowest state dominated by the plane wave K - 2 B_1 (Al zone edge)
    wave = np.where(np.all(p.m == (-2, 0), axis=1))[0][0]
    share = np.sum(np.abs(p.C[wave])**2, axis=0)
    p.i = int(np.argmax(share > 0.5 * share.max()))
    p.c, p.share = p.C[:, :, p.i], share[p.i]
    return p


# --- counting, character sums and projection for a non-diagonal supercell
M_GEN = np.array([[3, 1], [-1, 2]])
for M in (M_GEN, M_SI, M_AL):
    reps, shifts = classes(M), classes(M.T)
    N = int(round(abs(np.linalg.det(M))))
    assert len(reps) == N and len(shifts) == N
    sums = np.exp(2j * np.pi * shifts @ np.linalg.inv(M) @ reps.T).sum(axis=1)
    assert abs(sums[0] - N) < 1e-9 and np.max(np.abs(sums[1:])) < 1e-9
rng = np.random.default_rng(4)
m_gen = np.array([(h, k) for h in range(-3, 4) for k in range(-3, 4)])
c_gen = rng.normal(size=(49, 3)) + 1j * rng.normal(size=(49, 3))
c_gen /= np.linalg.norm(c_gen)
k_gen, r_gen = np.array([0.23, -0.31]), classes(M_GEN)
w_gen = translation_weights(m_gen, k_gen, c_gen, M_GEN, r_gen, 1.0, 0.0, 1.0)
assert np.allclose(w_gen, unfold(m_gen, c_gen, M_GEN, r_gen), atol=1e-6)
assert abs(w_gen.sum() - 1) < 1e-6

# --- the contact state, unfolded to both primitive cells
main = contact()
r_si, r_al = classes(M_SI), classes(M_AL)
w_si = unfold(main.m, main.c, M_SI, r_si)
w_al = unfold(main.m, main.c, M_AL, r_al)
side_si = unfold(main.m, main.c, M_SI, r_si, main.win_si)
side_al = unfold(main.m, main.c, M_AL, r_al, main.win_al)
args = (main.m, KAPPA, main.c)
t_si = translation_weights(*args, M_SI, r_si, main.total, 0, main.total)
t_al = translation_weights(*args, M_AL, r_al, main.total, 0, main.total)
t_side = translation_weights(*args, M_SI, r_si, main.total, 0, main.d_si)
t_metal = translation_weights(*args, M_AL, r_al, main.total,
                              main.d_si, main.total)
for a, b in ((w_si, t_si), (w_al, t_al), (side_si, t_side),
             (side_al, t_metal)):
    assert np.allclose(a, b, atol=1e-6)
assert abs(t_si.sum() - 1) < 1e-6 and abs(t_al.sum() - 1) < 1e-6
one = np.array([[0, 0]])                        # trivial cell: plain norm
share_si = translation_weights(*args, np.eye(2, dtype=int), one,
                               main.total, 0, main.d_si)[0]
assert abs(side_si.sum() - share_si) < 1e-6
assert abs(side_al.sum() - (1 - share_si)) < 1e-6
assert side_si.min() > -1e-12 and side_al.min() > -1e-12

# --- periodic limit: without the Al potential every state has one Si k
ideal = contact(v_al=0.0)
prim = [diagonalize(3 * ideal.recip, (KAPPA + rep) / 3, ideal.cut,
                    ideal.z_ham, [(1, ideal.v_si, ideal.win_si, (0, 0))])
        for rep in r_si]
purity = []
for s in range(60):
    w = unfold(ideal.m, ideal.C[:, :, s], M_SI, r_si)
    purity.append(w.max())
    assert np.min(np.abs(prim[int(w.argmax())][1] - ideal.E[s])) < 1e-8
assert min(purity) > 1 - 1e-6
union = np.sort(np.concatenate([q[1] for q in prim]))[:60]
assert np.allclose(union, ideal.E[:60], atol=1e-8)


def class_index(vec):
    return int(np.where(in_lattice(np.array(vec) - r_si, M_SI))[0][0])


# --- weight as a sum over primitive Bloch bands
j_main, j_ghost = class_index((-2, 0)), class_index((2, 0))
place = {tuple(v): n for n, v in enumerate(main.m)}
for j in (j_main, j_ghost):
    mp, _, Cp = prim[j]
    part = np.array([main.c[place[tuple(3 * v + r_si[j])]] for v in mp])
    bands = np.abs(np.einsum('gns,gn->s', Cp.conj(), part))**2
    assert abs(bands.sum() - t_si[j]) < 1e-6

# --- two-wave estimate of the ghost weight
e_low, e_high = (KIN * np.sum(((np.array(v) + KAPPA) @ main.recip)**2)
                 for v in ((-2, 0), (2, 0)))
gap, coupling = e_high - e_low, main.v_al * (1 - share_si)
estimate = 0.5 * (1 - gap / np.hypot(gap, 2 * coupling))
assert abs(estimate - w_si[j_ghost]) < 0.08

print(f"Si, Al surface periods (rough): {A_SI}, {A_AL} nm")
print(f"supercell period: {main.length:.3f} nm")
print(f"Al stretch to match: {100*(main.length/(4*A_AL)-1):.2f} %")
print(f"Si, Al film thickness: {main.d_si:.3f}, {main.d_al:.3f} nm")
print(f"Si-side potential step: {main.step:.2f} eV")
print(f"Fourier amplitudes Si, Al: {main.v_si:.2f}, {main.v_al:.2f} eV")
print(f"K in supercell reciprocal basis: {KAPPA[0]}, {KAPPA[1]}")
print(f"supercell reciprocal vector: {np.linalg.norm(main.recip[0]):.3f} 1/nm")
print(f"in-plane cutoff: {main.cut:.0f} eV; z functions: {main.nz}")
print(f"basis size: {main.c.size}; state number: {main.i + 1}")
print(f"state energy: {main.E[main.i]:.3f} eV")
print(f"share of plane wave K-2B1: {main.share:.4f}")
print("Si unfolding: class (h,k), whole weight, Si-side weight")
for rep, a, b in zip(r_si, w_si, side_si):
    print(f"  ({rep[0]:2d},{rep[1]:2d})  {a:.6f}  {b:.6f}")
print(f"sum of 9 whole weights (real space): {t_si.sum():.8f}")
print(f"sum of 9 Si-side weights: {side_si.sum():.6f}")
print(f"norm inside Si (real space): {share_si:.6f}")
print(f"main class ({r_si[j_main][0]},{r_si[j_main][1]}), "
      f"ghost class ({r_si[j_ghost][0]},{r_si[j_ghost][1]})")
order = np.argsort(-w_al)
for j in order[:3]:
    print(f"Al class ({r_al[j][0]:2d},{r_al[j][1]:2d}) weight: {w_al[j]:.6f}")
print(f"other 13 Al weights together: {w_al[order[3:]].sum():.6f}")
print(f"sum of 16 Al weights (real space): {t_al.sum():.8f}")
print(f"sum of 16 Al-side weights: {side_al.sum():.6f}")
print(f"two-wave energies: {e_low:.3f}, {e_high:.3f} eV")
print(f"two-wave detuning, coupling: {gap:.3f}, {coupling:.3f} eV")
print(f"ghost weight, two-wave estimate: {estimate:.4f}")
print(f"ghost weight, full model: {w_si[j_ghost]:.4f}")
print(f"no Al potential: smallest top weight, 60 states: {min(purity):.8f}")

print("Change of ghost weight, change of energy (eV):")
cases = [("cutoff 50 eV, 16 z functions", dict(cut=50.0, nz=16)),
         ("strain Si instead of Al", dict(length=4 * A_AL)),
         ("step +0.5 eV", dict(step=1.5)),
         ("Al amplitude +0.1 eV", dict(v_al=0.5)),
         ("Al registry moved", dict(shift=(0.05, 0.03))),
         ("interface relaxation, 0.3 eV per Fourier term", dict(relax=0.3)),
         ("1 eV Al layering, 18 z functions", dict(layer=1.0, nz=18)),
         ("Si film 5 layers, 16 z functions", dict(d_si=5 * H_SI, nz=16))]
for number, (label, change) in enumerate(cases):
    other = contact(**change)
    w = unfold(other.m, other.c, M_SI, r_si)
    shift_w = w[j_ghost] - w_si[j_ghost]
    if number == 0:
        assert abs(shift_w) < 0.02
    print(f"  {label}: {shift_w:+.4f}, {other.E[other.i]-main.E[main.i]:+.4f}")
density = 3 / (A_AL**2 * np.sqrt(0.75) * H_AL)
fermi = KIN * (3 * np.pi**2 * density)**(2 / 3)
spacing = np.min(np.abs(np.delete(main.E, main.i) - main.E[main.i]))
print(f"free-electron Al Fermi energy: {fermi:.2f} eV")
print(f"nearest level distance: {1000*spacing:.1f} meV")
print(f"thermal energy at 300 K: {1000*sc.k*300/sc.e:.1f} meV")
print("verified")
```

It prints:

```
Si, Al surface periods (rough): 0.384, 0.286 nm
supercell period: 1.152 nm
Al stretch to match: 0.70 %
Si, Al film thickness: 0.942, 0.702 nm
Si-side potential step: 1.00 eV
Fourier amplitudes Si, Al: 0.50, 0.40 eV
K in supercell reciprocal basis: 0.041, 0.013
supercell reciprocal vector: 6.298 1/nm
in-plane cutoff: 36 eV; z functions: 12
basis size: 1020; state number: 49
state energy: 6.030 eV
share of plane wave K-2B1: 0.8125
Si unfolding: class (h,k), whole weight, Si-side weight
  ( 0, 0)  0.000006  0.000000
  (-1, 0)  0.174159  0.010812
  (-1, 1)  0.000000  0.000000
  ( 0,-1)  0.000000  0.000000
  ( 0, 1)  0.000003  0.000000
  ( 1,-1)  0.000003  0.000000
  ( 1, 0)  0.825368  0.086878
  (-2, 1)  0.000228  0.000014
  (-1,-1)  0.000233  0.000014
sum of 9 whole weights (real space): 1.00000000
sum of 9 Si-side weights: 0.097719
norm inside Si (real space): 0.097719
main class (1,0), ghost class (-1,0)
Al class (-2, 0) weight: 0.986245
Al class ( 1, 0) weight: 0.011612
Al class (-1, 0) weight: 0.000697
other 13 Al weights together: 0.001446
sum of 16 Al weights (real space): 1.00000000
sum of 16 Al-side weights: 0.902281
two-wave energies: 5.761, 6.335 eV
two-wave detuning, coupling: 0.574, 0.361 eV
ghost weight, two-wave estimate: 0.1887
ghost weight, full model: 0.1742
no Al potential: smallest top weight, 60 states: 1.00000000
Change of ghost weight, change of energy (eV):
  cutoff 50 eV, 16 z functions: +0.0002, -0.0084
  strain Si instead of Al: -0.0022, +0.0818
  step +0.5 eV: -0.0015, +0.0427
  Al amplitude +0.1 eV: +0.0401, -0.0749
  Al registry moved: +0.0000, +0.0000
  interface relaxation, 0.3 eV per Fourier term: -0.0556, +0.0067
  1 eV Al layering, 18 z functions: +0.0007, -0.0284
  Si film 5 layers, 16 z functions: -0.0017, +0.0011
free-electron Al Fermi energy: 11.67 eV
nearest level distance: 48.7 meV
thermal energy at 300 K: 25.9 meV
verified
```
